# The Kane effective mass at a zinc-blende conduction-band edge

At low temperature, an electron at the conduction-band edge of GaAs has a mass of about $0.067\,m_0$. The model parameters of the worked example below give $m_0/m=14.92$, which is the same mass to two figures. A free electron has $m_0/m=1$. The top valence states add 17.80 to that 1, and a fitted term standing for all other bands takes away 3.88. The theorem below gives the formula from which these contributions are computed.

## Setting and assumptions

The algebra uses atomic units, $\hbar=m_0=e=1$, so $m$ stands for $m/m_0$. The one-electron Hamiltonian is

$$H_0=\frac{p^2}{2}+V(\mathbf r)+\mathbf h\cdot\boldsymbol\sigma,\qquad \mathbf h=\frac{1}{4c^2}\,\nabla V\times\mathbf p ,$$

where $V$ is a real local periodic potential and $\mathbf h\cdot\boldsymbol\sigma$ is the spin-orbit coupling. There is no magnetic field. Put a Bloch function $\psi=e^{i\mathbf k\cdot\mathbf r}u$ into $H_0\psi=E\psi$. Since $e^{-i\mathbf k\cdot\mathbf r}\,\mathbf p\,e^{i\mathbf k\cdot\mathbf r}=\mathbf p+\mathbf k$, and $(\mathbf p+\mathbf k)^2/2=p^2/2+\mathbf k\cdot\mathbf p+k^2/2$, the periodic part $u$ obeys

$$H(\mathbf k)\,u=E\,u,\qquad H(\mathbf k)=H_0+\mathbf k\cdot\mathbf p+\frac{k^2}{2}. \tag{1}$$

The same replacement in $\mathbf h$ gives a further term $(\nabla V\times\mathbf k)\cdot\boldsymbol\sigma/4c^2$, which is neglected.

The assumptions about the bands at $\mathbf k=0$ are these.

* **A1.** The conduction edge is the doublet $S\uparrow,\,S\downarrow$. The real function $S$ is unchanged by the operations of the tetrahedral group. Its energy is $E_c=0$.
* **A2.** The top valence states are built from three real functions $X,Y,Z$, which transform like the coordinates $x,y,z$. Spin-orbit coupling splits them into an upper level at $-E_g$ and a lower one at $-E_g-\Delta$, with $E_g>0$ and $\Delta\ge0$. The upper level is assumed to be the more degenerate of the two; symmetry alone does not fix this order.
* **A3.** Spin-orbit mixing of the conduction doublet or the valence triplet with other bands is neglected. The other bands may have spin-orbit splittings of their own.

Define a momentum matrix element $P$, an energy $E_p$ and a number $F$ by

$$\langle S|p_x|X\rangle=iP,\qquad E_p=2P^2,\qquad F=\sum_r\frac{|\langle S\uparrow|p_x|r\rangle|^2}{E_c-E_r}, \tag{2}$$

where $r$ runs over all states outside the conduction doublet and the valence triplet. In ordinary units $E_p=2P^2/m_0$, and the sum for $F$ carries a factor $1/m_0$.

**Theorem.** Under these assumptions the conduction band starts as $E=k^2/2m$, with the same mass in every direction, and

$$\boxed{\frac{m_0}{m}=1+2F+\frac{E_p}{3}\left(\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right)} \tag{3}$$

## Lemma 1: the mass as a sum over bands

**Lemma 1.** To second order in $k$ the conduction doublet stays degenerate and isotropic, and

$$\frac1m=1+2\sum_{n}\frac{|\langle S\uparrow|p_x|n\rangle|^2}{E_c-E_n}, \tag{4}$$

where $n$ runs over all states outside the doublet.

*Proof.* The first-order term vanishes. Because $S$ is real and periodic,

$$\langle S|\mathbf p|S\rangle=-i\int S\,\nabla S=-\frac i2\int\nabla(S^2)=0,$$

with the integrals taken over a unit cell. The number $k^2/2$ shifts all levels equally and mixes none. Second-order perturbation theory for the degenerate doublet therefore gives a $2\times2$ matrix $k^2/2+M$, with

$$M_{ss'}(\mathbf k)=\sum_n\frac{\langle Ss|\mathbf k\cdot\mathbf p|n\rangle\langle n|\mathbf k\cdot\mathbf p|Ss'\rangle}{E_c-E_n}.$$

Any Hermitian $2\times2$ matrix can be written $M=a_0+\mathbf a\cdot\boldsymbol\sigma$ with real $a_0,\mathbf a$. Time reversal leaves $H_0$ unchanged and reverses $\mathbf p$, so it turns $M(\mathbf k)$ into $M(-\mathbf k)$. This equals $M(\mathbf k)$, because $M$ is quadratic in $\mathbf k$. Time reversal also reverses $\boldsymbol\sigma$, hence $\mathbf a=-\mathbf a=0$. The doublet is not split at this order, and $a_0=M_{\uparrow\uparrow}$.

Write $a_0=\sum_{ij}A_{ij}k_ik_j$ with $A$ symmetric. A rotation by $\pi$ about $x$ reverses $k_y$ and $k_z$. It is a symmetry of the crystal, so $A_{xy}=A_{xz}=0$; the rotation about $y$ gives $A_{yz}=0$. The threefold rotation about $[111]$ permutes $x,y,z$ cyclically, so the diagonal elements are equal. Thus $a_0=A_{xx}k^2$, where $A_{xx}$ is the sum in (4). Setting $k^2/2+A_{xx}k^2=k^2/2m$ gives $1/m=1+2A_{xx}$. $\square$

The denominator fixes the sign of each term. A state below the conduction edge has $E_c-E_n>0$: it repels the edge upward as $k$ grows, which increases the curvature and lowers the mass. A state above the edge does the opposite.

## Lemma 2: which valence orbital couples

**Lemma 2.** With $X_i=X,Y,Z$, one has $\langle S|p_j|X_i\rangle=iP\,\delta_{ij}$ with $P$ real.

*Proof.* The element is $-i\int S\,\partial_jX_i$, which is imaginary because the functions are real. Under the rotation by $\pi$ about $x$, $S$ and $p_x$ are unchanged while $Y$ and $Z$ change sign. Hence $\langle S|p_x|Y\rangle$ and $\langle S|p_x|Z\rangle$ equal their own negatives and vanish. The threefold rotation carries this result to $p_y$ and $p_z$ and makes the three remaining elements equal. $\square$

For $\mathbf k=k\,\hat{\mathbf n}$ it follows that $\langle S|\mathbf k\cdot\mathbf p|X_i\rangle=iPk\,n_i$. Within the triplet, $S$ couples to the single orbital $|\hat{\mathbf n}\rangle=\sum_i n_i|X_i\rangle$, which points along $\mathbf k$. Momentum does not act on spin, so the spin is conserved.

## Lemma 3: how spin-orbit coupling divides that orbital

The orbital $|\hat{\mathbf n}\rangle$ with a definite spin is not an energy eigenstate when $\Delta>0$. Its strength is shared between the two valence levels.

**Lemma 3.** The upper valence level has four states and the lower has two. For every direction $\hat{\mathbf n}$, the state $|\hat{\mathbf n}\uparrow\rangle$ has weight $2/3$ in the upper level and $1/3$ in the lower.

*Proof.* The operator $\mathbf h$ is Hermitian, and its matrix elements between real functions are imaginary, so its matrix in the basis $X,Y,Z$ is antisymmetric. The rotation by $\pi$ about $x$ leaves $h_x$ and $X$ unchanged and reverses $Y$ and $Z$. Therefore $h_x$ has no elements between $X$ and $Y$ or between $X$ and $Z$, and what remains is $\langle Y|h_x|Z\rangle=-\langle Z|h_x|Y\rangle=-i\lambda$. The threefold rotation gives $h_y$ and $h_z$ with the same $\lambda$. Hence

$$\mathbf h\cdot\boldsymbol\sigma=\lambda\,\mathbf L\cdot\boldsymbol\sigma,\qquad (L_j)_{ik}=-i\,\varepsilon_{jik}. \tag{5}$$

Multiplying these matrices gives $L_xL_y-L_yL_x=iL_z$ and its cyclic partners, that is $\mathbf L\times\mathbf L=i\mathbf L$, and also $L^2=2$. They are the matrices of an angular momentum of one.

From $\sigma_i\sigma_j=\delta_{ij}+i\sum_k\varepsilon_{ijk}\sigma_k$,

$$(\mathbf L\cdot\boldsymbol\sigma)^2=L^2+i(\mathbf L\times\mathbf L)\cdot\boldsymbol\sigma=2-\mathbf L\cdot\boldsymbol\sigma .$$

An eigenvalue $\xi$ of $\mathbf L\cdot\boldsymbol\sigma$ thus obeys $\xi^2+\xi-2=(\xi-1)(\xi+2)=0$, so $\xi=1$ or $\xi=-2$. The trace over the six states is zero, which requires four states with $\xi=1$ and two with $\xi=-2$. These are the levels with total angular momentum $J=3/2$ and $J=1/2$. Their energies are $\lambda$ and $-2\lambda$ relative to the unsplit triplet. Symmetry does not fix the sign of $\lambda$. By A2 the fourfold level $J=3/2$ is the upper one, so $\lambda\ge0$, the separation is $3\lambda$, and $\lambda=\Delta/3$.

The projectors on the two levels are

$$\Lambda_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad \Lambda_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}. \tag{6}$$

The first equals 1 at $\xi=1$ and 0 at $\xi=-2$; the second does the reverse. In a real orbital the angular momentum averages to zero,

$$\langle\hat{\mathbf n}|L_j|\hat{\mathbf n}\rangle=-i\sum_{ik}\varepsilon_{jik}\,n_in_k=0,$$

because $\varepsilon_{jik}$ is antisymmetric and $n_in_k$ symmetric in $i,k$. The expectation values of (6) in $|\hat{\mathbf n}\uparrow\rangle$ are therefore $2/3$ and $1/3$. $\square$

## Proof of the theorem

Split the sum in (4) into the valence triplet and the rest. By (2), the rest contributes $2F$ to $1/m$.

For the triplet, Lemma 2 says that $\langle S\uparrow|p_x|n\rangle=iP\langle X\uparrow|n\rangle$ for each valence state $n$. Adding the squares over one level gives

$$\sum_{n\in J}|\langle S\uparrow|p_x|n\rangle|^2=P^2\langle X\uparrow|\Lambda_J|X\uparrow\rangle=
\begin{cases}\tfrac23P^2,&J=3/2,\\[2pt]\tfrac13P^2,&J=1/2.\end{cases}$$

The energy denominators $E_c-E_n$ are $E_g$ and $E_g+\Delta$. Therefore

$$\frac1m=1+2F+2P^2\left(\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right),$$

and $2P^2=E_p$ gives (3). $\square$

Over a common denominator the bracket in (3) is $(3E_g+2\Delta)/[E_g(E_g+\Delta)]$, so the valence term can also be written $E_p(E_g+\tfrac23\Delta)/[E_g(E_g+\Delta)]$.

## Remarks on the formula

**Heavy holes.** Take $\mathbf k$ along $z$. The two $J=3/2$ states with $J_z=\pm3/2$ are made of $X\pm iY$ and contain no $Z$, so by Lemma 2 they do not couple to $S$. The whole $J=3/2$ contribution comes from the other two states, the light holes. In a model with $P$ as its only momentum coupling, the heavy-hole pair keeps the free-electron term $k^2/2$; a realistic heavy-hole mass needs coupling to other bands.

**Limits.** For $\Delta=0$ the valence term is $E_p/E_g$. For $\Delta\gg E_g$ it tends to $2E_p/3E_g$, since only the upper level is then close enough to matter. If in addition $E_g$ is so small that this term dominates, $m\approx3E_g/2E_p$: a narrow gap gives a light electron.

**Does spin-orbit coupling make the electron heavier?** That depends on what is held fixed. At fixed $E_g$, raising $\Delta$ lowers $1/(E_g+\Delta)$, and the mass rises. Suppose instead that the mean energy of the six valence states stays at $-E_0$, so that $E_g=E_0-\Delta/3$. Then

$$\frac{2}{E_0-\Delta/3}+\frac{1}{E_0+2\Delta/3}=\frac{1}{E_0}\left(3+\frac{2\Delta^2}{3E_0^2}+\dots\right).$$

The linear terms cancel, and the electron becomes slightly lighter, provided $E_p$ and $F$ do not change.

## Worked example: GaAs

The inputs are $E_p=28.8$ eV, $F=-1.94$, $E_g=1.519$ eV and $\Delta=0.341$ eV. They are model inputs, not results of a band calculation and not quoted measurements: $E_g$ and $\Delta$ are chosen near the low-temperature values for GaAs, about 1.5 eV and 0.34 eV, and their further digits are kept only so that the arithmetic can be followed. The result is to be compared with the measured low-temperature mass of about $0.067\,m_0$; at room temperature the gap is smaller and the mass somewhat lower. All four inputs enter (3).

The energy factors are $2/E_g=1.3167$ eV$^{-1}$ and $1/(E_g+\Delta)=0.5376$ eV$^{-1}$, and $E_p/3=9.6$ eV. The contributions to $m_0/m$ are

| Source | Contribution |
|---|---|
| free electron | $1$ |
| $J=3/2$ valence level | $9.6\times1.3167=12.640$ |
| $J=1/2$ valence level | $9.6\times0.5376=5.161$ |
| all other bands, $2F$ | $-3.880$ |
| total | $14.921$ |

and so

$$\frac{m}{m_0}=\frac{1}{14.921}=0.0670 .$$

The $J=3/2$ level supplies more than twice as much as the $J=1/2$ level. A factor of two comes from the weights, and the rest from the smaller energy denominator.

**What the agreement means.** $F$ is an adjustable parameter. Solving (3) for the value that gives $m/m_0=0.067$ yields

$$F=\tfrac12\left(\frac{1}{0.067}-1-17.801\right)=-1.938,$$

which rounds to $-1.94$. The four parameters are thus consistent with the mass, but they do not predict it. Nor can the mass alone separate $E_p$ from $F$. Raising $E_p$ by 1 eV adds $(1.3167+0.5376)/3=0.618$ to $m_0/m$, and lowering $F$ by 0.309 removes it again.

**The role of $F$.** With $F=0$ the mass would be 0.0532, about 21% below 0.0670. For the band sum (2), a negative $F$ means that states above the conduction edge outweigh any remaining states below it. The value used here is fitted, however. It absorbs errors of the model and of $E_p$, so neither its size nor its sign can be read as a property of the true band sum.

**The role of $\Delta$.** With $\Delta=0$ and the same $E_g$, $E_p$ and $F$, the mass would be 0.0622. At fixed gap, the spin-orbit splitting raises it to 0.0670.

## Where the result fails

Equation (3) describes the curvature at $\mathbf k=0$. Second-order perturbation theory requires the coupling to the valence states to be small compared with the gap. In ordinary units this coupling is $(\hbar P/m_0)k$, with

$$\frac{\hbar P}{m_0}=\sqrt{\frac{\hbar^2E_p}{2m_0}}=10.475\ \text{eV Å}$$

for the GaAs parameters. The condition $(\hbar P/m_0)k\ll E_g$ then means $k\ll0.145$ Å$^{-1}$. The band departs from the parabola well before that value: with the conduction and valence states diagonalized together for these parameters, it lies about 3% below the parabola at $k=0.03$ Å$^{-1}$ and about 8% below at $k=0.05$ Å$^{-1}$. The expansion also breaks down at $E_g=0$, where the conduction and valence edges must be treated together as degenerate states.

Momentum coupling between the valence triplet and higher bands does not enter (3), because each matrix element in (4) has $S$ on one side. Spin-orbit mixing between them would enter, and A3 discards it. Its effect was examined in a 14-band model, in which one higher $p$-like triplet with illustrative energies supplies all of $F$. A coupling $(\delta/3)\,\mathbf L\cdot\boldsymbol\sigma$ between the two triplets, with $\delta=0.1$ eV, changed $m_0/m$ by $-0.028$, or 0.2% of the total. The sign of $\delta$ is defined relative to the signs of the momentum elements between $S$ and the two triplets, both taken positive here; $\delta=-0.1$ eV changes $m_0/m$ by $+0.017$ instead. In both cases the level energies before mixing are held fixed. The mixing also moves the valence levels, so part of each change is a change of the actual $E_g$ and $\Delta$. These numbers show the scale for one choice of parameters and are not an estimate for GaAs.

The same 14-band model, without that mixing, tests the theorem numerically. Curvatures from direct diagonalization agree with (3) in four directions and for two parameter sets, one of them with $\Delta>E_g$. The largest relative deviation from the formula is $5\times10^{-8}$. The band sum of Lemma 1 was tested separately on a one-dimensional crystal, where it gives $m_0/m=7.7053$, in agreement with the curvature obtained from the Bloch condition.

## Numbers as computed

```
1D crystal, m0/m from k.p sum: 7.70526
1D crystal, m0/m from Bloch condition: 7.70530
weight of J=3/2 in p orbital along k: 0.666667
weight of J=1/2 in p orbital along k: 0.333333
input Eg: 1.519 eV
input Delta: 0.341 eV
input Ep: 28.8 eV
input F: -1.94
Kane coupling hbar P/m0: 10.475 eV angstrom
2/Eg: 1.31666 1/eV
1/(Eg+Delta): 0.53763 1/eV
J=3/2 contribution to m0/m: 12.6399
J=1/2 contribution to m0/m: 5.1613
remote contribution 2F: -3.88
total m0/m: 14.9212
mass m/m0: 0.06702
mass m/m0 with F = 0: 0.05319
mass m/m0 with Delta = 0, same Eg: 0.06219
F needed for m/m0 = 0.067: -1.9379
14-band test, remote triplet centre: 3.0 eV
14-band test, remote splitting: 0.2 eV
14-band test, remote Ep: 11.628 eV
14-band m0/m along (0, 0, 1): 14.9212
14-band m0/m along (1, 1, 0): 14.9212
14-band m0/m along (1, 1, 1): 14.9212
14-band m0/m along (0.3, -0.5, 0.9): 14.9212
largest relative error, both parameter sets: 5.4e-08
heavy-hole states uncoupled by P: 2
added valence-remote spin-orbit parameter: 0.1 eV
resulting change of m0/m: -0.0277
```
